# Why a mean barrier height underestimates the WKB transmission

## What dimensions and symmetry fix

A particle of constant mass $m$ and energy $E$ meets a barrier $V(x)$ on the interval $0<x<d$. Write $u(x)=V(x)-E$ for the height of the barrier above the energy. I take $u$ to be bounded and piecewise continuous, with $u\ge 0$ throughout; it may vanish at isolated points, such as a turning point at one end. The WKB transmission factor is

$$T=e^{-2S},\qquad S=\frac{1}{\hbar}\int_0^d\sqrt{2m\,u(x)}\,dx .$$

The prefactors due to reflection at the edges are left out, and they are examined below.

Angle brackets denote an average over the fixed interval, $\langle f\rangle=\frac1d\int_0^d f\,dx$. The mean height above the energy is $\bar u=\langle u\rangle$, which is positive. The profile can be written $u(x)=\bar u\,g(s)$, with $s=x/d$ and $\langle g\rangle=1$. The quantities $m$, $\bar u$, $d$ and $\hbar$ form one independent dimensionless group, $d\sqrt{m\bar u}/\hbar$. Since $S$ is proportional to $1/\hbar$, it must be proportional to the first power of this group:

$$2S=C[g]\;\frac{2d\sqrt{2m\bar u}}{\hbar},\qquad C[g]=\int_0^1\sqrt{g(s)}\,ds .$$

The number $C$ depends on the shape alone. A rectangular barrier has $g=1$ and $C=1$. There is also a symmetry: if the barrier is cut into vertical slices and these are rearranged, neither $\langle u\rangle$ nor $\langle\sqrt u\rangle$ changes. What matters is how much of the width lies at each height, and not the order of the heights.

Replacing the barrier by its mean height, at the same width and mass, gives

$$T_{\rm mean}=e^{-2S_{\rm mean}},\qquad 2S_{\rm mean}=\frac{2d\sqrt{2m\bar u}}{\hbar}.$$

The claim $T_{\rm mean}\le T$ is therefore the claim $C\le1$, or

$$\langle\sqrt u\rangle\le\sqrt{\bar u}. \tag{1}$$

## First derivation: the tangent

The square root is concave, so its graph lies on or below each of its tangents. For the tangent at $\bar u$ the gap can be found by algebra. Expand the square

$$(\sqrt u-\sqrt{\bar u})^2=u-2\sqrt u\,\sqrt{\bar u}+\bar u ,$$

solve for $\sqrt u$, and use $u+\bar u=2\bar u+(u-\bar u)$:

$$\sqrt u=\sqrt{\bar u}+\frac{u-\bar u}{2\sqrt{\bar u}}-\frac{(\sqrt u-\sqrt{\bar u})^2}{2\sqrt{\bar u}} . \tag{2}$$

The first two terms are the tangent. The last is never positive, and it remains finite at $u=0$. Now average over the interval. The linear term vanishes because $\langle u-\bar u\rangle=0$, which leaves

$$\langle\sqrt u\rangle=\sqrt{\bar u}-\frac{\langle(\sqrt u-\sqrt{\bar u})^2\rangle}{2\sqrt{\bar u}}\le\sqrt{\bar u} .$$

This proves (1). Multiplying the difference by $2d\sqrt{2m}/\hbar$ gives the size of the error:

$$\ln\frac{T}{T_{\rm mean}}=2S_{\rm mean}-2S=\frac{d\sqrt{2m}}{\hbar\sqrt{\bar u}}\,\big\langle(\sqrt u-\sqrt{\bar u})^2\big\rangle\ge0 . \tag{3}$$

The right side is zero only if $u=\bar u$ except at isolated points. Any other barrier has $T>T_{\rm mean}$.

The direction of the inequality deserves care. Averaging the height first makes the exponent too large, and a larger exponent means a smaller transmission. The same order holds if the WKB factor is written $1/(1+e^{2S})$, since this too decreases as $S$ grows.

Physically, the decay rate $\kappa=\sqrt{2mu}/\hbar$ rises ever more slowly as $u$ grows. Raising one part of the barrier by some amount costs less in the exponent than is gained by lowering an equally wide, initially equal part by the same amount.

## Second derivation: a continuous deformation

Start from the rectangular barrier and turn on its variation gradually:

$$u_\lambda(x)=\bar u+\lambda\,[u(x)-\bar u]=(1-\lambda)\bar u+\lambda u(x),\qquad 0\le\lambda\le1 .$$

Every barrier in this family has the same mean $\bar u$ and the same width. Define $F(\lambda)=\langle\sqrt{u_\lambda}\rangle$, so that $F(0)=\sqrt{\bar u}$ and $F(1)=\langle\sqrt u\rangle$. For $\lambda<1$ we have $u_\lambda\ge(1-\lambda)\bar u>0$, so differentiation under the integral is allowed even if $u$ touches zero:

$$F'(\lambda)=\frac12\left\langle\frac{u-\bar u}{\sqrt{u_\lambda}}\right\rangle,\qquad
F''(\lambda)=-\frac14\left\langle\frac{(u-\bar u)^2}{u_\lambda^{3/2}}\right\rangle\le0 .$$

At the start $u_\lambda=\bar u$ is constant, hence $F'(0)=\langle u-\bar u\rangle/(2\sqrt{\bar u})=0$. Since $F''\le0$, the slope is never positive afterwards, and $F$ cannot rise. It is continuous up to $\lambda=1$, so $F(1)\le F(0)$, which is (1) again. For a barrier that is not constant, $F''<0$, and the WKB factor grows steadily as the variation is turned on.

This route also gives the error for small variations. Suppose that $u$ lies between positive limits $u_{\min}$ and $u_{\max}$. Integration by parts, with $F'(0)=0$, gives

$$\int_0^1(1-\lambda)F''(\lambda)\,d\lambda=\big[(1-\lambda)F'\big]_0^1+\int_0^1F'\,d\lambda=F(1)-F(0) .$$

Each $u_\lambda$ lies between the same two limits. With the variance $\sigma^2=\langle(u-\bar u)^2\rangle$ and $\int_0^1(1-\lambda)\,d\lambda=\frac12$, it follows that

$$\frac{\sigma^2}{8u_{\max}^{3/2}}\le\sqrt{\bar u}-\langle\sqrt u\rangle\le\frac{\sigma^2}{8u_{\min}^{3/2}} .$$

When the variation is small, both limits approach $\bar u$. Multiplying by $2d\sqrt{2m}/\hbar$ and writing $\bar\kappa=\sqrt{2m\bar u}/\hbar$ gives, to leading order,

$$\ln\frac{T}{T_{\rm mean}}\approx\frac{\bar\kappa d\,\sigma^2}{4\bar u^2} . \tag{4}$$

The error is second order in the relative variation, but it is multiplied by $\bar\kappa d$. A thick barrier can therefore turn a modest variation into a large factor.

As an example, let $\hbar=m=d=1$ and let $u$ rise linearly from 0.8 to 1.2. Then $\bar u=1$ and $\sigma^2=0.4^2/12=0.0133$, and (4) gives $\sqrt2\times0.0133/4=0.00471$. Numerical integration of the exponents gives 0.00475.

## What each derivation assumes

Both derivations need a fixed interval, a constant mass and $u\ge0$. The tangent argument uses one tangent, at $\bar u$, and never meets a derivative at $u=0$. It gives the error (3) for variations of any size. The deformation argument uses the second derivative of the root and needs the remark that $u_\lambda>0$ before the end point. In return it shows that the error grows steadily along the deformation, and it yields the bounds and the law (4).

The common assumptions have real content. Suppose that $E$ lies above half of the interval. In the same units, take $u=1$ on one half and $u=-0.8$ on the other. The WKB exponent comes from the forbidden half alone, $2S=2\sqrt2\times\frac12=1.414$. The mean over the full width is $\bar u=0.1$, which gives $2\sqrt2\sqrt{0.1}=0.894$. The mean barrier now overestimates the transmission, because the allowed region lowers the mean without reducing the true exponent.

The theorem is also a statement about the WKB factor, not about the full solution of the wave equation. Take again $\hbar=m=d=1$, with zero potential on both sides and $E=0.02$. Let $u=5$ in a spike of width 0.05 at each end and $u=0.005$ between them, so that $\bar u=0.5045$. The WKB factors are $T=0.444$ and $T_{\rm mean}=0.134$, in the proved order. Matching the wave function and its derivative slice by slice gives transmissions of 0.0867 for the spikes and 0.0950 for the rectangle, in the opposite order. The potential jumps abruptly and the exponents are of order one, so WKB has no claim to accuracy here.

## A titanium contact on heavily doped silicon carbide

In a metal contact on an n-type semiconductor, the electrons near the metal are removed and leave positive donors behind. Let $x$ run from the metal into the semiconductor and let $W$ be the depletion width. With a uniform donor density $N$, permittivity $\varepsilon$ and no electrons for $x<W$, Poisson's equation for the electron energy is $V''=q^2N/\varepsilon$. Measure energy from the conduction-band edge in the bulk, and require $V=V'=0$ at $x=W$:

$$V(x)=\frac{q^2N}{2\varepsilon}(W-x)^2=V_b\left(1-\frac xW\right)^2,\qquad W=\sqrt{\frac{2\varepsilon V_b}{q^2N}} .$$

Here $V_b$ is the band bending, as an energy. Take $E=0$, the bulk band edge. The barrier then lies above $E$ everywhere except at $x=W$, and the theorem applies with $d=W$. Since $\int_0^W(1-x/W)\,dx=W/2$,

$$2S=\frac{2\sqrt{2mV_b}}{\hbar}\,\frac W2=\frac{V_b}{E_{00}},\qquad E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} ,$$

where the last form follows on inserting $W$. The mean of $(1-x/W)^2$ is $1/3$, so $\bar u=V_b/3$ and

$$2S_{\rm mean}=\frac{2\sqrt{2mV_b}}{\hbar}\,\frac{W}{\sqrt3}=\frac{2}{\sqrt3}\,2S .$$

The mean barrier makes the exponent 15% too large, whatever the doping. The logarithm of the error is $(2/\sqrt3-1)V_b/E_{00}$, which falls as $1/\sqrt N$ at fixed $V_b$.

For titanium on 4H-SiC I use rough typical values: $V_b=1.0$ eV, $N=2\times10^{19}$ cm$^{-3}$, relative permittivity 10, and mass $0.33\,m_e$ along the hexagonal axis. These give $W=7.43$ nm, $E_{00}=45.7$ meV and $2\sqrt{2m}/\hbar=5.886$ nm$^{-1}$eV$^{-1/2}$. Hence

$$2S=5.886\times\frac{7.434}{2}=21.88,\qquad 2S_{\rm mean}=5.886\times7.434\times\sqrt{0.3333}=25.26 .$$

The factors are $T=3.2\times10^{-10}$ and $T_{\rm mean}=1.1\times10^{-11}$. The mean barrier is too opaque by a factor of about 30. The small-variation law (4) gives $\ln(T/T_{\rm mean})=2.5$ instead of 3.4. It is a poor guide here because $\sigma^2/\bar u^2=(1/5-1/9)/(1/9)=0.8$ is not small.

### Temperature and edge reflection

At finite temperature, electrons also tunnel at energies $e$ above the band edge. Their forbidden interval ends at $x_e=W(1-\sqrt{e/V_b})$, and the mean must be taken over this shorter width. The end point moves with $e$, but $u=0$ there, so its motion adds nothing to the derivative of the exponent. With $s=1-x/W$,

$$\frac{d(2S)}{de}=-\frac{\sqrt{2m}\,W}{\hbar}\int_{\sqrt{e/V_b}}^1\frac{ds}{\sqrt{V_bs^2-e}}=-\frac{1}{E_{00}}\,{\rm arcosh}\sqrt{\frac{V_b}{e}} .$$

With Boltzmann occupation and prefactors neglected, the most probable energy maximizes $e^{-2S-e/kT}$. Setting $d(2S)/de=-1/kT$ gives $e=V_b/\cosh^2(E_{00}/kT)$.

At 300 K this is 0.110 eV. Numerical integration gives $2S=16.4$ and $2S_{\rm mean}=17.8$, so the error is a factor of 4.1. At 500 K the energy is 0.382 eV and the factor is 1.8. The factor of 30 thus belongs to the band edge and not to the typical tunnelling electron at room temperature.

At $e=0.110$ eV the wave equation can also be solved slice by slice, with free-electron mass in the metal and a metal band starting 8 eV below the semiconductor band edge. At the metal, $\psi$ and $\psi'/m$ are matched. The transmission is $1.3\times10^{-7}$ for the curved barrier and $4.1\times10^{-8}$ for its mean, taken as a rectangle that drops abruptly to the bulk band edge at $x_e$. The ratio is 3.3 instead of 4.1. It depends on this choice: if the curved tail beyond $x_e$ is kept and only the forbidden interval is replaced, the ratio is 6.2. For the abrupt rectangle, other plausible depths and masses of the metal band move it between about 2.8 and 3.6. At this energy and for this model metal, what the WKB factor leaves out, including reflection at the edges, changes the size of the error but not its direction. The direction is not guaranteed at higher energies, where the exponents are smaller: for the abrupt rectangle the order reverses between 0.5 and 0.6 eV, while with the tail kept the ratio only falls towards 1. The calculation is also one-dimensional: it ignores the transverse momentum that electrons in 4H-SiC carry because their valleys lie at the edge of the Brillouin zone.

### Beside a real contact

A barrier near 1 eV is a reasonable rough figure for titanium on 4H-SiC, and the doping is high, as in layers made for low contact resistance. Real contacts break several assumptions, each sized here at the band edge with the other inputs held fixed.

- **Image force.** Adding $-q^2/(16\pi\varepsilon x)$ lowers the barrier top to 0.81 eV and $2S$ to 20.6. The error of the mean, taken over the remaining forbidden interval, becomes a factor of 12. These values use the static permittivity in the image term; with an optical value near 6.7 they become 0.76 eV, 20.1 and a factor of 10.
- **Influence of the valence band.** Replacing $u$ under the root by $u(1-u/E_g)$, with a gap $E_g$ of about 3.3 eV, gives $2S=20.1$ and a factor of 46. This root is half an ellipse as a function of $u$, hence concave, so the tangent argument still applies.
- **Free-carrier tail.** Boltzmann electrons at 300 K soften the depletion edge and raise $2S$ to 24.2. Boltzmann statistics are only approximate at this doping, because the bulk Fermi level lies close to the band edge; Fermi-Dirac statistics give 24.7 for fully ionized donors and 26.8 for donor levels 60 meV deep. The forbidden region at the band edge then has no finite width, so there is no natural interval for the mean. As the interval is lengthened, the mean height tends to zero while $2S_{\rm mean}$ grows without limit.
- **Mass.** 4H-SiC has three equivalent conduction valleys, each with its own heavy axis of mass $0.58\,m_e$ in the plane normal to the hexagonal axis. Tunnelling along one of these axes would give $2S=29.0$ for the electrons of that valley. With $0.31\,m_e$ along the other in-plane axis, the other two valleys have a mass of about $0.35\,m_e$ in the same direction and $2S\approx22.6$, so they would dominate the transmission.
- **Bulk Fermi level.** The model puts it at the band edge. It lies 12 meV above for fully ionized donors and 40 meV below for isolated donor levels 60 meV deep. At fixed barrier height this changes $V_b$, and so $2S$, by about $+1\%$ or $-4\%$. This counts the change of $V_b$ alone; incomplete ionization also lengthens the tail of the barrier, which raises $2S$ by more than the lower $V_b$ removes.

The mean donor spacing is 3.7 nm, half the depletion width, so uniform donor charge is a rough picture and the local barrier will vary across the contact. The largest field is 2.7 MV/cm, of the order of the breakdown field of this material. At zero bias, however, the band bending is about 0.3 of the gap, so an electron starting at rest cannot gain enough energy from it to create an electron-hole pair. Annealing can also form silicides or carbides at the interface and change the barrier itself, an effect outside this model.
